**Untransformed C49 segments in a narrow TiSi2 line**

A segment of length $L$ and width $w$, closed to growth from outside, stays wholly C49 with probability $e^{-\lambda L}$, where $\lambda=\rho w$ is the accumulated linear density of Poisson nucleation events and $\rho$ their areal density. The program scatters points over a film, cuts it into segments and asserts that the fraction of empty ones follows this law at four widths. It also simulates nucleation and growth event by event, with a nucleation rate that decays in time, and asserts agreement within five standard errors for closed and open ends. For the model parameters used, the formulas give 0.678 for closed and 0.472 for open ends, and the simulation gives 0.683 and 0.479. These deviations are about 2.3 and 3.3 standard errors and pass the stated tolerance. The second is large for a single chance result, but a separate simulation of 400000 segments with other random numbers gives 0.473 for open ends, in agreement with the formula. The mean C49 fraction of a closed segment is calculated for a different case, with all nuclei present at the start and distances across the line neglected, and is compared with simulated gaps between nuclei and with quadrature. The output shows it falling to $e^{-\lambda L}$ once the fronts have travelled farther than the segment length.

## Check in Python

```python
"""Untransformed C49 segments of a narrow TiSi2 line with random C54 nuclei.

Result under test: a segment of length L and width w, closed to growth from
outside, is wholly untransformed with probability exp(-lambda*L), where
lambda = rho*w is the accumulated linear density of Poisson nucleation events
and rho their areal density. Growth speed v does not enter.
With open ends, fronts from outside lower this probability.
tau: time constant for using up active sites; R: distance grown by a front.
Lengths in micrometres, times in seconds. Parameters are round model values.
"""
import math
import numpy as np
from scipy.integrate import quad

rng = np.random.default_rng(20231)
rho = 0.5
width = 0.25
length = 4.0
tau = 20.0
anneal = 30.0
speed = 0.1
lam_sat = rho * width


def closed_probability(lam, seg):
    return math.exp(-lam * seg)


def mean_fraction(lam, seg, reach):
    """Mean C49 fraction, closed segment, all nuclei present at the start."""
    if reach >= seg:
        return math.exp(-lam * seg)
    if 2 * reach <= seg:
        flat = (seg - 2 * reach) * math.exp(-2 * lam * reach)
        edge = math.exp(-lam * reach) - math.exp(-2 * lam * reach)
    else:
        flat = (2 * reach - seg) * math.exp(-lam * seg)
        edge = math.exp(-lam * reach) - math.exp(-lam * seg)
    return (flat + 2 * edge / lam) / seg


print("INPUTS")
print(f"saturated areal density = {rho:.3f} um^-2")
print(f"line width = {width:.3f} um, segment length = {length:.1f} um")
print(f"site time constant = {tau:.1f} s, anneal time = {anneal:.1f} s")
print(f"front speed = {speed:.2f} um/s")
print(f"saturated linear density = {lam_sat:.4f} um^-1")

# Finite film: N independent points all miss one segment of area a.
print("FINITE FILM, probability that all points miss the segment")
area = width * length
limit = closed_probability(lam_sat, length)
for film in (100.0, 1000.0, 10000.0):
    number = round(rho * film)
    missed = (1 - area / film) ** number
    leading = -limit * rho * area**2 / (2 * film)
    assert abs((missed - limit) / leading - 1) < 0.02
    print(f"film {film:.0f} um^2, N = {number}: P = {missed:.6f}")
print(f"infinite film: P = {limit:.6f}")

# Scatter points over a large film, cut it into line segments, count empties.
print("WIDTH DEPENDENCE, saturated nuclei, closed segment")
side = 1000.0
points = round(rho * side**2)
px = rng.uniform(0, side, points)
py = rng.uniform(0, side, points)
columns = round(side / length)
for w in (1.0, 0.5, 0.25, 0.1):
    rows = round(side / w)
    ix = np.minimum((px / length).astype(int), columns - 1)
    iy = np.minimum((py / w).astype(int), rows - 1)
    counts = np.bincount(iy * columns + ix, minlength=rows * columns)
    counted = float(np.mean(counts == 0))
    formula = closed_probability(rho * w, length)
    sigma = math.sqrt(formula * (1 - formula) / (rows * columns))
    assert abs(counted - formula) < 5 * sigma
    print(f"w = {w:.2f} um: formula {formula:.4f}, counted {counted:.4f}")


def real_nuclei(events, barrier):
    """Keep events that occur in material not yet transformed."""
    real = []
    for s, x in events:
        if barrier and not 0 <= x <= length:
            continue
        if all(abs(x - y) > speed * (s - u) for u, y in real):
            real.append((s, x))
    return real


def untouched(real):
    """True if no front has reached any point of the segment."""
    return all(max(-x, x - length, 0.0) > speed * (anneal - s)
               for s, x in real)


# Event-by-event nucleation and growth with a decaying nucleation rate.
trials = 60000
margin = speed * anneal
domain = length + 2 * margin
numbers = rng.poisson(lam_sat / tau * domain * anneal, trials)
closed_count = open_count = event_count = real_count = 0
for n in numbers:
    s_all = rng.uniform(0, anneal, n)
    x_all = rng.uniform(-margin, length + margin, n)
    keep = rng.uniform(0, 1, n) < np.exp(-s_all / tau)
    events = sorted(zip(s_all[keep].tolist(), x_all[keep].tolist()))
    inside = real_nuclei(events, True)
    closed_count += untouched(inside)
    open_count += untouched(real_nuclei(events, False))
    event_count += sum(0 <= x <= length for s, x in events)
    real_count += len(inside)

used = 1 - math.exp(-anneal / tau)
lam_now = lam_sat * used
p_closed = closed_probability(lam_now, length)
extra = 2 * speed * lam_sat / tau * (tau * anneal - tau**2 * used)
p_open = math.exp(-lam_now * length - extra)
for count, formula in ((closed_count, p_closed), (open_count, p_open)):
    sigma = math.sqrt(formula * (1 - formula) / trials)
    assert abs(count / trials - formula) < 5 * sigma
mean_events = event_count / trials
mean_real = real_count / trials
assert abs(mean_events - lam_now * length) < 5 * math.sqrt(
    lam_now * length / trials)
assert mean_events - mean_real > 0.005

print("AFTER THE ANNEAL, decaying nucleation rate")
print(f"fraction of sites used = {used:.4f}")
print(f"accumulated linear density = {lam_now:.5f} um^-1")
print(f"closed exponent lambda*L = {lam_now * length:.4f}")
print(f"additional exponent for open ends = {extra:.4f}")
print(f"closed: formula {p_closed:.4f}, "
      f"simulated {closed_count / trials:.4f}")
print(f"open: formula {p_open:.4f}, simulated {open_count / trials:.4f}")
print(f"simulated segments = {trials}")
print(f"mean events per closed segment, simulated = {mean_events:.4f}")
print(f"mean real nuclei per closed segment, simulated = {mean_real:.4f}")
print(f"long-time closed limit = {limit:.4f}")
print(f"longest time from nucleus to full segment = {length / speed:.1f} s")

# Mean C49 fraction: compare with measured gaps and with quadrature.
print("MEAN C49 FRACTION, closed segment, nuclei present at start")
samples = 40000
for lam in (lam_sat, 4 * lam_sat):
    for reach in (1.0, 3.0, 5.0):
        left = np.empty(samples)
        for k, n in enumerate(rng.poisson(lam * length, samples)):
            if n == 0:
                left[k] = length
                continue
            pos = sorted(rng.uniform(0, length, n).tolist())
            rest = max(0.0, pos[0] - reach)
            rest += max(0.0, length - pos[-1] - reach)
            for a, b in zip(pos, pos[1:]):
                rest += max(0.0, b - a - 2 * reach)
            left[k] = rest
        simulated = float(left.mean()) / length
        error = float(left.std()) / length / math.sqrt(samples)
        formula = mean_fraction(lam, length, reach)

        def survival(x):
            cover = min(length, x + reach) - max(0.0, x - reach)
            return math.exp(-lam * cover)

        kinks = sorted({p for p in (reach, length - reach)
                        if 0 < p < length})
        bounds = [0.0] + kinks + [length]
        integral = sum(quad(survival, a, b)[0]
                       for a, b in zip(bounds, bounds[1:]))
        assert abs(integral / length - formula) < 1e-10
        assert abs(simulated - formula) < 5 * error
        print(f"lambda = {lam:.3f} um^-1, R = {reach:.0f} um: "
              f"formula {formula:.4f}, simulated {simulated:.4f}")

# Length at which one closed segment in a hundred stays untransformed.
target = 0.01
long_segment = -math.log(target) / lam_sat
cells = 200000
span = cells * long_segment
spots = rng.uniform(0, span, round(lam_sat * span))
index = np.minimum((spots / long_segment).astype(int), cells - 1)
empty = float(np.mean(np.bincount(index, minlength=cells) == 0))
assert abs(empty - target) < 5 * math.sqrt(target * (1 - target) / cells)
print("LENGTH FOR A CHOSEN UNTRANSFORMED FRACTION, saturated nuclei")
print(f"chosen fraction = {target:.2f}, length = {long_segment:.2f} um")
print(f"counted fraction at that length = {empty:.4f}")
print("finished without a failed check")
```

It prints:

```
INPUTS
saturated areal density = 0.500 um^-2
line width = 0.250 um, segment length = 4.0 um
site time constant = 20.0 s, anneal time = 30.0 s
front speed = 0.10 um/s
saturated linear density = 0.1250 um^-1
FINITE FILM, probability that all points miss the segment
film 100 um^2, N = 50: P = 0.605006
film 1000 um^2, N = 500: P = 0.606379
film 10000 um^2, N = 5000: P = 0.606515
infinite film: P = 0.606531
WIDTH DEPENDENCE, saturated nuclei, closed segment
w = 1.00 um: formula 0.1353, counted 0.1350
w = 0.50 um: formula 0.3679, counted 0.3675
w = 0.25 um: formula 0.6065, counted 0.6064
w = 0.10 um: formula 0.8187, counted 0.8187
AFTER THE ANNEAL, decaying nucleation rate
fraction of sites used = 0.7769
accumulated linear density = 0.09711 um^-1
closed exponent lambda*L = 0.3884
additional exponent for open ends = 0.3616
closed: formula 0.6781, simulated 0.6826
open: formula 0.4724, simulated 0.4791
simulated segments = 60000
mean events per closed segment, simulated = 0.3831
mean real nuclei per closed segment, simulated = 0.3573
long-time closed limit = 0.6065
longest time from nucleus to full segment = 40.0 s
MEAN C49 FRACTION, closed segment, nuclei present at start
lambda = 0.125 um^-1, R = 1 um: formula 0.8042, simulated 0.8055
lambda = 0.125 um^-1, R = 3 um: formula 0.6263, simulated 0.6267
lambda = 0.125 um^-1, R = 5 um: formula 0.6065, simulated 0.6083
lambda = 0.500 um^-1, R = 1 um: formula 0.4226, simulated 0.4216
lambda = 0.500 um^-1, R = 3 um: formula 0.1555, simulated 0.1562
lambda = 0.500 um^-1, R = 5 um: formula 0.1353, simulated 0.1364
LENGTH FOR A CHOSEN UNTRANSFORMED FRACTION, saturated nuclei
chosen fraction = 0.01, length = 36.84 um
counted fraction at that length = 0.0103
finished without a failed check
```
